# WKB barrier actions by a sine substitution

An electron meets the barrier of a heavily doped metal-semiconductor contact, and its WKB action $S$ is wanted. The trapezoidal rule with 64 equal intervals in position misses $S$ by 0.041. The same rule with 64 equal intervals in an angle misses it by about $10^{-13}$. Each uses 63 values of the same integrand. Why does the placing of the points matter so much?

## A barrier small enough for hand work

The action at energy $E$ is

$$S=\int_{x_1}^{x_2}\kappa(x)\,dx,\qquad \kappa=\sqrt{k_2\,[V(x)-E]},\qquad k_2=\frac{2m}{\hbar^2},$$

where $x_1<x_2$ are the turning points, $V(x_{1,2})=E$. The tunnelling factor is $e^{-2S}$, so a small error $\epsilon$ in $S$ changes it by a relative amount of about $2\epsilon$.

Take a parabolic barrier with $V-E=D(1-t^2)$ and $t=x/h$. Then $S=h\sqrt{k_2D}\,I$ with

$$I=\int_{-1}^{1}\sqrt{1-t^2}\,dt=\frac{\pi}{2}=1.571,$$

the area of a half disc. The integrand vanishes at both ends. With two equal intervals, of step 1, the trapezoidal rule gives $I\approx1$. With four, of step $1/2$, it gives

$$I\approx\tfrac12\left(\sqrt{0.75}+1+\sqrt{0.75}\right)=1.366.$$

The errors are $-0.571$ and $-0.205$. Halving the step divides the error by 2.8, close to $2^{3/2}$. For a smooth integrand the factor would tend to 4 or more as the step shrinks. The fault lies at the ends, where the square root has infinite slope.

Now put $t=\sin\theta$. Then $dt=\cos\theta\,d\theta$, and $\sqrt{1-t^2}=\cos\theta$ because $\cos\theta\ge0$ for $-\pi/2\le\theta\le\pi/2$. Hence

$$I=\int_{-\pi/2}^{\pi/2}\cos^2\theta\,d\theta .$$

Two intervals in $\theta$ have step $\pi/2$ and one interior point, $\theta=0$. The rule gives $(\pi/2)\cdot1=\pi/2$, the exact area from one value. One cosine from the root and one from $dt$ have combined into a smooth function.

## The same steps for a contact

Consider a heavily doped n-type semiconductor under a metal at $x=0$. Full depletion gives a parabolic potential energy, and the attraction of the electron to its image in the metal adds a term in $1/x$:

$$V(x)=\psi\left(1-\frac{x}{W}\right)^2-\frac{a}{x},\qquad W=\sqrt{\frac{2\varepsilon\psi}{e^2N_d}},\qquad a=\frac{e^2}{16\pi\varepsilon}.$$

Here $\psi$ is the band bending as an energy, $N_d$ the donor density and $\varepsilon$ the permittivity. Energies are measured from the bulk band edge.

The numbers are rough values for 4H-SiC: $\psi=1.0$ eV, $N_d=10^{19}$ cm$^{-3}$, relative permittivity 9.7 and mass 0.33 electron masses. They give $W=10.354$ nm, $a=0.03711$ eV nm and $k_2=8.6615$ eV$^{-1}$ nm$^{-2}$. At $E=0.30$ eV the turning points are $x_1=0.0538$ nm and $x_2=4.6074$ nm.

The centre and half-width of the interval are

$$c=\frac{x_1+x_2}{2}=2.3306\ \text{nm},\qquad h=\frac{x_2-x_1}{2}=2.2768\ \text{nm}.$$

Set $x=c+h\sin\theta$ and use four intervals. The interior angles are $-\pi/4,0,\pi/4$, and the weights are $(\pi/4)h\cos\theta$. At the middle point

$$V-E=(1-0.2251)^2-0.0159-0.30=0.2846\ \text{eV},$$

so $\kappa=\sqrt{8.6615\times0.2846}=1.570$ nm$^{-1}$. The other points are treated alike:

| $x$ (nm) | $\kappa$ (nm$^{-1}$) | weight (nm) | product |
|---|---|---|---|
| 0.7207 | 2.1103 | 1.2644 | 2.668 |
| 2.3306 | 1.5700 | 1.7882 | 2.807 |
| 3.9405 | 0.8021 | 1.2644 | 1.014 |

The sum is $S\approx6.49$. A high-precision quadrature carried out directly in $x$ gives 6.6545. Three values of $\kappa$ thus give $S$ to 2.5 per cent, though $e^{-2S}$ is still too large by a factor of 1.39. More points reduce the error in $S$ quickly:

| $N$ | equal angles | equal steps in $x$ |
|---|---|---|
| 8 | $1.5\times10^{-2}$ | 0.62 |
| 16 | $2.8\times10^{-4}$ | 0.26 |
| 32 | $1.8\times10^{-7}$ | 0.11 |
| 64 | $1.1\times10^{-13}$ | 0.041 |

## The general rule and its error

Suppose that $V$ is analytic near $[x_1,x_2]$, that $V>E$ between the turning points, and that both are simple zeros of $V-E$. The zeros can be divided out:

$$\kappa(x)=\sqrt{(x-x_1)(x_2-x)}\;g(x),$$

with $g$ analytic and positive on the interval. Since $x-x_1=h(1+\sin\theta)$ and $x_2-x=h(1-\sin\theta)$, the root equals $h\cos\theta$. With $dx=h\cos\theta\,d\theta$,

$$S=\int_{-\pi/2}^{\pi/2}h^2\cos^2\theta\;g(c+h\sin\theta)\,d\theta .$$

The trapezoidal rule with $N$ intervals is

$$S_N=\frac{\pi}{N}\sum_{j=1}^{N-1}h\cos\theta_j\,\kappa(c+h\sin\theta_j),\qquad\theta_j=-\frac{\pi}{2}+\frac{j\pi}{N}.$$

The function $g$ serves the proof; the sum needs $\kappa$ alone.

To find the error, let $\varphi=\theta+\pi/2$, so that $\sin\theta=-\cos\varphi$ and $\cos\theta=\sin\varphi$. The integrand becomes

$$F(\varphi)=h^2\sin^2\varphi\;g(c-h\cos\varphi),$$

which is even and has period $2\pi$. It therefore has a cosine series $F=\sum_{k\ge0}a_k\cos k\varphi$. By evenness, the rule on $[0,\pi]$ is $\pi/N$ times half the sum over $2N$ equally spaced points of the full circle. That full sum of $\cos k\varphi$ is $2N$ if $k$ is a multiple of $2N$, and zero otherwise. The rule thus assigns $\pi$ to the terms $k=0,2N,4N,\dots$, while the true integral is $\pi$ for $k=0$ and zero for the rest. Hence

$$S_N-S=\pi\,(a_{2N}+a_{4N}+\dots).$$

If $g$ is a polynomial of degree $d$, the series ends at $k=d+2$, and the rule is exact for $d\le2N-3$. The parabola has $d=0$, so $N=2$ suffices. For $N=4$ on $[-1,1]$, $g=(1+t)^5$ must be exact and $g=(1+t)^6$ must fail. In the latter, $\cos^6\varphi$ contains $2^{-5}\cos6\varphi$, and $\sin^2\varphi$ contains $-\tfrac12\cos2\varphi$. Their product contains $-\tfrac1{128}\cos8\varphi$, so the error is $-\pi/128$. Tests of both cases agreed with these values to within $10^{-12}$.

## What sets the speed

For $k\ge1$ the coefficients are

$$a_k=\frac1\pi\int_0^{2\pi}F(\varphi)\,e^{ik\varphi}\,d\varphi .$$

If $F$ is analytic for $0\le\mathrm{Im}\,\varphi\le\sigma$, the path may be moved up by $\sigma$; the contributions of its two vertical sides cancel by periodicity. The exponential then supplies a factor $e^{-k\sigma}$. The first singularity reached stops the move. If it lies at $t=(x-c)/h$, then $t=-\cos\varphi$. Writing $w=-e^{i\varphi}$ turns this into $t=(w+1/w)/2$, so

$$\rho=\left|t+\sqrt{t^2-1}\right|,$$

on the branch with $\rho>1$. The error falls as $\rho^{-2N}$, apart from a power of $N$, and the singularity with the smallest $\rho$ governs.

The barrier $V=V_0\,\mathrm{sech}^2(x/L)$ can test this, because its action has a closed form. The end terms vanish on differentiating $S$, since $\kappa=0$ there:

$$\frac{dS}{dE}=-\frac{\sqrt{k_2}}2\int\frac{\cosh(x/L)\,dx}{\sqrt{V_0-E-E\sinh^2(x/L)}}.$$

With $s=\sqrt{E/(V_0-E)}\,\sinh(x/L)$ the integral becomes $(L/\sqrt E)\int_{-1}^1ds/\sqrt{1-s^2}=\pi L/\sqrt E$. Since $S=0$ at $E=V_0$, integration gives

$$S=\pi L\sqrt{k_2}\left(\sqrt{V_0}-\sqrt E\right).$$

The nearest poles of $V$ are at $x=\pm i\pi L/2$, or $t=\pm i\tau$ with $\tau=\pi L/(2x_2)$. They give $\rho=\tau+\sqrt{1+\tau^2}$. Points of equal $\rho$ form an ellipse, here with greatest height $\tau$. The complex turning points $\pm x_2+in\pi L$, with $n$ a nonzero integer, have height at least $2\tau$ and so lie outside it, as do the further poles.

For $V_0=1$ eV, $L=0.5$ nm, the same mass and $E=0.2$ eV, the errors are $9.84\times10^{-3}$ at $N=4$ and $5.24\times10^{-6}$ at $N=8$. The eighth root of their ratio is 2.5657; the pole predicts 2.5659. At $E=0.6$ eV the two values are 4.4390 and 4.4393.

For the contact, multiplying $V-E$ by $x$ gives a cubic with roots $x_1,x_2,x_3$. Therefore

$$\kappa^2=\frac{k_2\psi}{W^2}\,\frac{(x-x_1)(x_2-x)(x_3-x)}{x}.$$

The singularities of $g$ at finite $x$ are at $x=0$, where the image energy diverges, and at $x_3=16.05$ nm, on the parabola continued beyond the depletion edge. For $x=0$,

$$t=-\frac{x_1+x_2}{x_2-x_1},\qquad\sqrt{t^2-1}=\frac{2\sqrt{x_1x_2}}{x_2-x_1},$$

and the larger modulus is

$$\rho=\frac{(\sqrt{x_1}+\sqrt{x_2})^2}{x_2-x_1}=\frac{\sqrt{x_2}+\sqrt{x_1}}{\sqrt{x_2}-\sqrt{x_1}}=1.242 .$$

The third root gives 11.97, so the image singularity governs. It lies only 0.054 nm from the inner turning point. This distance is well inside an atomic spacing, where the classical image law no longer holds, so the rate belongs to the model potential and need not carry over to a real interface.

Near $x=0$, $F$ behaves as $(\varphi-\varphi_0)^{-1/2}$. Wrapping the path around the cut above $\varphi_0$ gives $\int_0^\infty y^{-1/2}e^{-ky}dy=\sqrt{\pi/k}$. The leading error is thus proportional to $N^{-1/2}\rho^{-2N}$. From $N=24$ to 48 this predicts a reduction by $2.12\times10^{-5}$; the computed factor is $2.03\times10^{-5}$.

When $x_1\ll x_2$, $\ln\rho\approx2\sqrt{x_1/x_2}$, and an error $\epsilon$ needs roughly $N\approx\tfrac14\sqrt{x_2/x_1}\,\ln(1/\epsilon)$, without the power of $N$ and the constant. At lower energy $x_2$ moves outward and $x_1$ inward, so convergence slows. An error of $10^{-10}$ takes 68 intervals at 0.1 eV, 49 at 0.3 eV and 26 at 0.6 eV.

## Where the three-halves power comes from

Near an end, $\kappa\approx\alpha_i\sqrt u$, where $u$ is the distance from the turning point and $\alpha_i=\sqrt{k_2|V'(x_i)|}$. With step $\Delta$, the rule replaces $\int\sqrt u\,du$ by $\Delta^{3/2}\sum\sqrt j$. For large $n$,

$$\sum_{j=1}^{n}j^{-s}-\frac{n^{1-s}}{1-s}-\frac{n^{-s}}2\to C(s)\qquad(\mathrm{Re}\,s>-1,\ s\ne1).$$

For $\mathrm{Re}\,s>1$ the subtracted terms vanish, and $C(s)=\zeta(s)$. Both sides are analytic in $s$, so this continues to $s=-\tfrac12$. The second term is then the integral and the third the half weight of the last point. The singular end leaves $\zeta(-\tfrac12)\Delta^{3/2}$.

A smooth cutoff separates the two ends of $\kappa$ without adding an error of this order. The next terms, in $u^{3/2}$, give $\Delta^{5/2}$ in the same way, with one more power of $n$ subtracted from the sum so that the limit exists at $s=-\tfrac32$. Thus

$$T_\Delta-S=\zeta(-\tfrac12)\,(\alpha_1+\alpha_2)\,\Delta^{3/2}+O(\Delta^{5/2}),\qquad\zeta(-\tfrac12)=-0.2079 .$$

In the contact, $\alpha_1=10.456$ and $\alpha_2=0.956$ nm$^{-3/2}$: the steep image side causes most of the error. With 16384 intervals, $\Delta=2.78\times10^{-4}$ nm and the law gives $-1.10\times10^{-5}$, the computed size. The measured exponent between 8192 and 16384 intervals is 1.4996.

The law requires $\Delta\ll x_1$, because the expansion about $x_1$ has radius $x_1$. At $N=64$ the step is 0.071 nm, which is larger than $x_1$, and the law gives 0.045 instead of 0.041. Extrapolated to an error of $10^{-10}$, it asks for $3.8\times10^7$ intervals.

## Using the rule, and where it fails

Find the turning points, evaluate $S_N$, and double $N$. The old angles are all among the new ones, so their values can be reused. Once convergence is geometric, $S_{2N}$ is far more accurate than $S_N$, and their difference estimates the error of $S_N$.

How accurate must a turning point be? Move $x_1$ by $\delta$ and keep the angles. Then $c$ changes by $\delta/2$ and $h$ by $-\delta/2$, so each point moves by $\tfrac12(1+\cos\varphi)\delta$. Because $F=\kappa\,dx/d\varphi$, its first-order change is $D(\varphi)\,\delta$, with

$$D(\varphi)=\frac{d}{d\varphi}\left[\tfrac12(1+\cos\varphi)\,\kappa(x(\varphi))\right].$$

The integral of $D$ is zero, since $\kappa$ vanishes at both ends. A full trapezoidal sum of $D$ is therefore also zero, up to geometrically small terms. The actual sum omits the end points. At $\varphi=0$, $x-x_1\approx h\varphi^2/2$ gives $D(0)=\alpha_1\sqrt{h/2}$; at $\varphi=\pi$ both factors in the bracket vanish and $D=0$. The missing half weight leaves

$$\delta S_N=-\frac{\pi}{2N}\,\alpha_1\sqrt{\frac h2}\;\delta,\qquad|\delta|\ll h\left(\frac{\pi}{N}\right)^2 .$$

For $N=64$ and $\delta=10^{-6}$ nm this is $-2.74\times10^{-7}$, as computed. The turning points must therefore be refined along with the quadrature.

Without the image term, the metal edge at $x=0$ is no longer a turning point, because $\kappa(0)\ne0$. Then $F'(0)=h\kappa(0)$ while $F'(\pi)=0$, and the Euler-Maclaurin end correction is

$$S_N-S\approx\frac{1}{12}\left(\frac\pi N\right)^2[F'(\pi)-F'(0)]=-\frac{1}{12}\left(\frac\pi N\right)^2h\kappa(0).$$

For this barrier, $u=1-x/W$ and $r=E/\psi$ give

$$S=W\sqrt{k_2\psi}\int_{\sqrt r}^{1}\sqrt{u^2-r}\,du=\frac{W\sqrt{k_2\psi}}2\left[\sqrt{1-r}-r\,\mathrm{arcosh}\frac1{\sqrt r}\right],$$

so that $2S=14.43$. At $N=64$ the sine rule misses $S$ by $-1.16\times10^{-3}$, as the correction predicts. Convergence has dropped to $N^{-2}$. A potential interpolated from a table also falls outside the proof if it is only piecewise smooth.

## What the number means for a silicon carbide contact

With the image force, $2S=13.3$ and $e^{-2S}=1.7\times10^{-6}$. The term $-a/x$ is not reliable within about an atomic spacing of the metal. If it is replaced by $-a/(x+x_0)$, which stays finite at the surface, $2S$ becomes 13.7 for $x_0=0.1$ nm and 13.8 for $x_0=0.2$ nm. In both cases $V(0)>E$, so the inner turning point disappears and the sine rule converges only as $N^{-2}$, as it does without the image term. The parameters are rough values for a heavily doped n-type contact. Random donor placement is a serious limit of the model, though its effect is not computed here: a cube as wide as the barrier holds 0.94 donor on average, so a uniform density is a poor local description. The sensitivity to a uniform density shows what is at stake. At fixed band bending and energy, halving the density raises $2S$ to 19.2 and doubling it lowers $2S$ to 9.1, factors of several hundred down and about 66 up in $e^{-2S}$. A mass of 0.6, a rough value for the heaviest direction, gives 17.9. The band bending is just as uncertain: at the same energy and density, $\psi=0.8$ eV gives 8.2 and $\psi=1.2$ eV gives 18.6.

Smaller changes come from a permittivity of 6.5 in the image term (12.8) and from a two-band dispersion with a gap of 3.2 eV (12.6), in which $V-E$ is multiplied by $1-(V-E)/(3.2\ \text{eV})$. The mass 0.33 belongs to motion along the c axis, for which the static permittivity is somewhat larger than 9.7; values of 10.0 and 10.3, used in both $W$ and $a$, give 13.6 and 13.8. With 9.7 kept, mobile carriers at 300 K give 13.6. For Boltzmann carriers, integrating Poisson's equation once replaces $V$ by $V-k_BT$ in the squared field when $V\gg k_BT$, so $\psi$ and $E$ are both lowered by $k_BT$ in the action. The donor density is 0.55 of the estimated effective density of states, so Boltzmann statistics are themselves approximate.

WKB omits a prefactor. Solving the wave equation with one mass throughout and an assumed metal floor at $-5$ or $-10$ eV gives $\ln T+2S=-0.08$ or $-0.39$, where $T$ is the transmission. Temperature matters through the energy chosen: $e^{-E/k_BT-2S}$ peaks at 0.27 eV at 300 K and at 0.60 eV at 500 K, under a barrier top of 0.83 eV. The example thus suits room temperature. The depletion field at the metal is 1.9 MV/cm, but at zero bias the band bending of 1.0 eV supplies less than the gap energy, so it cannot by itself drive impact ionization. Incomplete donor ionization, interface states and the change of mass at the metal are not sized. An action converged to $10^{-13}$ removes the quadrature error and leaves these uncertainties as they were.

## Computed results

```
band bending 1.00 eV, energy 0.30 eV
donors 1.0e+19 cm^-3, permittivity 9.7, mass 0.33 m0
2m/hbar^2 = 8.6615 1/(eV nm^2)
depletion width W = 10.3543 nm, image a = 0.03711 eV nm
barrier top 0.8325 eV
turning points x1 0.053815, x2 4.607376, third root 16.0474 nm
four-interval rule: x (nm), kappa (1/nm), weight (nm)
  0.72067  2.11027  1.26443
  2.33060  1.56996  1.78818
  3.94052  0.80208  1.26443
four-interval S = 6.48986
reference S = 6.654463351168
2S = 13.3089, exp(-2S) = 1.660e-06
rho from x=0: 1.2423, from third root: 11.966
N, |error| sine rule, |error| plain rule (in S)
    8  1.46e-02  6.20e-01
   16  2.75e-04  2.64e-01
   32  1.76e-07  1.07e-01
   64  1.14e-13  4.12e-02
sine error ratio N=48 to N=24: 2.028e-05
  predicted ratio: 2.118e-05
plain rule N=16384: |error| 1.10e-05
plain exponent 1.4996, zeta(-1/2) = -0.207886
alpha1 10.4562, alpha2 0.9557 nm^(-3/2)
plain intervals for 1e-10, from its law: 3.8e+07
E 0.1 eV: rho 1.1671, sine N for 1e-10: 68
E 0.3 eV: rho 1.2423, sine N for 1e-10: 49
E 0.6 eV: rho 1.5292, sine N for 1e-10: 26
x1 moved by +1e-6 nm, N=64: S changes -2.74e-07
no image force: 2S = 14.4344
  sine rule error in S at N=64: -1.16e-03
sech^2 barrier (1 eV, 0.5 nm), E 0.2 eV: S 2.555481
  |error| N=4 9.84e-03, N=8 5.24e-06
  rho measured 2.5657, from pole 2.5659
sech^2 barrier (1 eV, 0.5 nm), E 0.6 eV: S 1.042019
  |error| N=4 1.23e-04, N=8 8.13e-10
  rho measured 4.4390, from pole 4.4393
2S, mass 0.6 m0: 17.946
2S, image permittivity 6.5: 12.831
2S, two-band, gap 3.2 eV: 12.575
2S, mobile carriers at 300 K: 13.608
2S, donors halved 19.243, doubled 9.126
donors in barrier-sized cube: 0.94
donors / band density of states, 300 K: 0.55
metal floor -5 eV: T 1.538e-06, ln T + 2S -0.076
metal floor -10 eV: T 1.122e-06, ln T + 2S -0.391
peak tunnelling energy at 300 K: 0.274 eV
peak tunnelling energy at 500 K: 0.602 eV
depletion field at metal 1.932 MV/cm
```
